# A failing check and its repair

Subject: Choosing the top rung in a polar-phonon ladder calculation of mobility.

```python
"""
Result under test: for non-degenerate electrons and one polar optical phonon,
the linearized Boltzmann equation is a tridiagonal ladder in x_n = eps + n,
  d_n y_n - N P_n y_(n+1) - (N+1) P_(n-1) y_(n-1) = x_n.
Cutting it above rung M with closure value Y changes y_n by exactly
  (Y - y_(M+1)) u_n / u_(M+1),
where u is the homogeneous solution started at the bottom with u_0 = 1.
x: energy / phonon energy; N: phonon occupation; z: phonon energy / kT;
L, P: angular integrals for total and cosine-weighted scattering between
x and x+1; y: scaled response. Hartree atomic units are used throughout.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.constants import physical_constants as pc

mass, omega, kT, coupling = 0.1, 0.0015, 0.001, 0.02
z = omega / kT
N = 1 / np.expm1(z)
g = 2 * N + 1
alpha = coupling * np.sqrt(mass / (2 * omega))


def L(x):
    return 2 * np.arcsinh(np.sqrt(x))


def P(x):
    return (2 * x + 1) / (2 * np.sqrt(x * (x + 1))) * L(x) - 1


def coefficients(eps, occ, top):
    x = eps + np.arange(top + 1)
    d = occ * L(x)
    d[1:] += (occ + 1) * L(x[:-1])
    return x, d, P(x)


def direct_solve(eps, occ, top, source=None):
    x, d, p = coefficients(eps, occ, top)
    bands = np.zeros((3, top + 1))
    bands[0, 1:] = -occ * p[:-1]
    bands[1] = d
    bands[2, :-1] = -(occ + 1) * p[:-1]
    return solve_banded((1, 1), bands, x if source is None else source)


def continued_fraction(eps, occ, top, closure=0.0):
    """Eliminate from the top; return response and corner Green function."""
    x, s, p = coefficients(eps, occ, top)
    r = x.copy()
    r[top] += occ * p[top] * closure
    for n in range(top - 1, -1, -1):
        s[n] -= occ * (occ + 1) * p[n]**2 / s[n + 1]
        r[n] += occ * p[n] * r[n + 1] / s[n + 1]
    y = r / s
    for n in range(1, top + 1):
        y[n] += (occ + 1) * p[n - 1] * y[n - 1] / s[n]
    return y, 1 / s[0]


def bottom_elimination(eps, occ, top):
    """Pivots t, reduced sources h and growth ratios u_(n+1)/u_n."""
    x, d, p = coefficients(eps, occ, top)
    t, h, pl = d.tolist(), x.tolist(), p.tolist()
    for n in range(1, top + 1):
        t[n] -= occ * (occ + 1) * pl[n - 1]**2 / t[n - 1]
        h[n] += (occ + 1) * pl[n - 1] * h[n - 1] / t[n - 1]
    t, h = np.array(t), np.array(h)
    return t, h, t / (occ * p)


def homogeneous(eps, occ, top):
    x, d, p = coefficients(eps, occ, top)
    u = np.ones(top + 1)
    for n in range(top):
        below = (occ + 1) * p[n - 1] * u[n - 1] if n else 0.0
        u[n + 1] = (d[n] * u[n] - below) / (occ * p[n])
    return u


def high_rung_guess(x, occ):
    width = 2 * occ + 1
    return x / width - (L(x) - 1) / width**2


def mobility(zz, top, nodes=24):
    """Mobility for every top rung 0..top, and without in-scattering."""
    occ = 1 / np.expm1(zz)
    freq_over_temperature_weight = np.exp(-zz * np.arange(top + 1))
    points, weights = np.polynomial.legendre.leggauss(nodes)
    total, no_return = np.zeros(top + 1), 0.0
    for point, weight in zip(points, weights):
        root = (point + 1) / 2
        eps = root**2
        t, h, _ = bottom_elimination(eps, occ, top)
        x, d, _ = coefficients(eps, occ, top)
        factor = weight * root * np.exp(-zz * eps)
        total += factor * np.cumsum(freq_over_temperature_weight * h**2 / t)
        no_return += factor * np.sum(freq_over_temperature_weight * x**2 / d)
    scale = 4 * zz**2.5 / (3 * np.sqrt(np.pi) * alpha * mass * omega)
    return scale * total, scale * no_return


# Golden-rule sums with a narrow Gaussian in place of the delta function.
nodes, weights = np.polynomial.legendre.leggauss(100)
x_start, sigma = 1.3, 0.01
k_start = np.sqrt(2 * mass * omega * x_start)
for x_final in (2.3, 0.3):
    xf = x_final + 7 * sigma * nodes
    kf = np.sqrt(2 * mass * omega * xf)[:, None]
    gauss = np.exp(-(xf - x_final)**2 / (2 * sigma**2))
    gauss /= sigma * omega * np.sqrt(2 * np.pi)
    q2 = k_start**2 + kf**2 - 2 * k_start * kf * nodes[None, :]
    golden = 2 * np.pi * 2 * np.pi * omega * coupling / q2
    measure = 2 * np.pi * kf * mass / (8 * np.pi**3)
    energy_weight = (weights * 7 * sigma * omega * gauss)[:, None]
    integrand = golden * measure * energy_weight * weights[None, :]
    lower = min(x_start, x_final)
    prefactor = coupling * mass * omega / k_start
    assert abs(integrand.sum() / (prefactor * L(lower)) - 1) < 1e-3
    weighted = (integrand * nodes[None, :]).sum()
    assert abs(weighted / (prefactor * P(lower)) - 1) < 2e-3

# Supersolution, monotone convergence and rigorous bound.
for occ in (0.01, N, 1.0, 20.0):
    zz = np.log1p(1 / occ)
    for eps in (0.001, 0.1, 0.5, 0.9, 0.999):
        x, d, p = coefficients(eps, occ, 300)
        upper = 1.2 * (1 + x) / occ
        applied = d * upper - occ * p * 1.2 * (2 + x) / occ
        applied[1:] -= (occ + 1) * p[:-1] * upper[:-1]
        assert np.all(applied >= x)
        full = direct_solve(eps, occ, 2000)
        assert np.all(full[:301] <= upper)
        previous = 0.0
        for M in range(1, 9):
            value = continued_fraction(eps, occ, M)[0][0]
            error = full[0] - value
            bound = upper[M + 1] * p[M] * np.exp(-zz * M) / (L(eps) - p[0])
            noise = 1e-12 * full[0]
            assert value >= previous - noise
            assert -noise <= error <= bound + noise
            previous = value

# Exact truncation formula for response, closure and continued fraction.
eps = 0.5
full = direct_solve(eps, N, 2000)
u = homogeneous(eps, N, 40)
unit_source = np.zeros(2001)
unit_source[0] = 1
green = direct_solve(eps, N, 2000, unit_source)
for M in (2, 4, 6, 8):
    cut, corner = continued_fraction(eps, N, M)
    expected = -full[M + 1] * u[:M + 1] / u[M + 1]
    assert np.allclose(cut - full[:M + 1], expected, rtol=1e-5, atol=1e-13)
    guess = high_rung_guess(eps + M + 1, N)
    closed, _ = continued_fraction(eps, N, M, guess)
    expected = (guess - full[M + 1]) * u[:M + 1] / u[M + 1]
    assert np.allclose(closed - full[:M + 1], expected, rtol=1e-5, atol=1e-13)
    if M >= 4:
        assert abs(guess - full[M + 1]) < 0.5 * full[M + 1]
    if M <= 6:
        expected = -green[M + 1] / u[M + 1]
        assert np.isclose(corner - green[0], expected, rtol=1e-4, atol=1e-14)

# High-rung response approaches the closure value.
gaps = [abs(full[n] - high_rung_guess(eps + n, N)) for n in (50, 200, 800)]
assert gaps[1] < gaps[0] / 2 and gaps[2] < gaps[1] / 2

# Bare upward recursion amplifies rounding errors.
x, d, p = coefficients(eps, N, 40)
upward = np.zeros(41)
upward[0] = full[0]
for n in range(40):
    below = (N + 1) * p[n - 1] * upward[n - 1] if n else 0.0
    upward[n + 1] = (d[n] * upward[n] - below - x[n]) / (N * p[n])
upward_error = abs(upward[30] / full[30] - 1)
assert upward_error > 1

# Partial sums from bottom elimination equal direct truncated solutions.
t, h, growth = bottom_elimination(eps, N, 100001)
for M in (0, 3, 8):
    rung = np.arange(M + 1)
    partial = np.sum(np.exp(-z * rung) * h[:M + 1]**2 / t[:M + 1])
    direct = np.sum(np.exp(-z * rung) * (eps + rung)
                    * direct_solve(eps, N, M)) if M else eps**2 / d[0]
    assert np.isclose(partial, direct, rtol=1e-12)


def ratio_roots(length):
    roots = np.roots([N * (length - 1), -g * length, (N + 1) * (length - 1)])
    return np.sort(roots.real)


far = 100000
small_root, large_root = ratio_roots(L(eps + far))
assert abs(growth[far] / large_root - 1) < 1e-4
assert abs((ratio_roots(1e6)[1] * np.exp(-z) - 1) * 1e6 / g - 1) < 1e-4
terms = h**2 / t
assert abs(terms[far + 1] / terms[far] - 1) < 1e-4
term_estimate = ((eps + far) / (1 - small_root))**2
term_estimate /= N * (L(eps + far) - 1) * large_root
assert abs(terms[far] / term_estimate - 1) < 1e-3

# Mobility from random flights: no ladder equation is solved here.
mu_by_top, mu_no_return = mobility(z, 120)
mu = mu_by_top[-1]
assert abs(mobility(z, 120, 40)[0][-1] / mu - 1) < 1e-9
assert mu > mu_no_return
rng = np.random.default_rng(12345)
count = 200000
x = rng.gamma(2.5, 1 / z, count)
x_initial = x.copy()
memory, correlation_time = np.ones(count), np.zeros(count)
for flight in range(60):
    lower = np.maximum(x - 1, 0)
    length_up, length_down = L(x), L(lower)
    up, down = N * length_up, (N + 1) * length_down
    k = np.sqrt(2 * mass * omega * x)
    rate = coupling * mass * omega / k * (up + down)
    contribution = memory * np.sqrt(x / x_initial) / rate
    correlation_time += contribution
    absorb = rng.random(count) * (up + down) < up
    x_new = np.where(absorb, x + 1, lower)
    length = np.where(absorb, length_up, length_down)
    q2 = (np.sqrt(x) - np.sqrt(x_new))**2
    q2 *= np.exp(2 * length * rng.random(count))
    memory *= (x + x_new - q2) / (2 * np.sqrt(x * x_new))
    x = x_new
mu_flights = correlation_time.mean() / mass
standard_error = correlation_time.std() / np.sqrt(count) / mass
assert abs(contribution.mean()) < 1e-4 * correlation_time.mean()
assert standard_error < 0.005 * mu
assert abs(mu_flights - mu) < 4 * standard_error

to_cm2 = (pc["atomic unit of velocity"][0]
          / pc["atomic unit of electric field"][0] * 1e4)
print(f"mass = {mass:.3f} electron masses")
print(f"phonon energy = {omega:.5f} hartree")
print(f"thermal energy kT = {kT:.5f} hartree")
print(f"temperature = {kT * pc['hartree-kelvin relationship'][0]:.1f} K")
print(f"inverse permittivity difference c = {coupling:.3f} (dimensionless)")
print(f"Froehlich alpha = {alpha:.5f} (dimensionless)")
print(f"z = {z:.3f}, N = {N:.6f}, g = 2N+1 = {g:.6f} (dimensionless)")
print(f"exp(-z) = {np.exp(-z):.6f} (dimensionless)")
print(f"ladder offset eps = {eps:.2f} (dimensionless)")
x, d, p = coefficients(eps, N, 12)
for n in range(4):
    print(f"rung {n}: x={x[n]:.1f} L={L(x[n]):.6f} P={p[n]:.6f} "
          f"d={d[n]:.6f} y={full[n]:.6f} (dimensionless)")
print(f"corner Green function = {green[0]:.8f} (dimensionless)")
cut, corner = continued_fraction(eps, N, 2)
print(f"same, top rung 2 = {corner:.8f} (dimensionless)")
print("Rung-0 response and absolute errors (dimensionless):")
for M in (1, 2, 4, 6, 8, 10):
    value = continued_fraction(eps, N, M)[0][0]
    error = full[M + 1] / u[M + 1]
    bound = (1.2 * (1 + x[M + 1]) / N * p[M]
             * np.exp(-z * M) / (L(eps) - p[0]))
    closed_error = abs(high_rung_guess(x[M + 1], N) - full[M + 1]) / u[M + 1]
    print(f"M={M}: y0={value:.9f} cut error={error:.3e} "
          f"bound={bound:.3e} closed error={closed_error:.3e}")
print("Growth ratio of u times exp(-z) (dimensionless):")
for n in (10, 100, far):
    print(f"rung {n}: recurrence={growth[n] * np.exp(-z):.6f} "
          f"root={ratio_roots(L(eps + n))[1] * np.exp(-z):.6f}")
print(f"upward recursion, relative error at rung 30 = {upward_error:.2e}")
print(f"mobility = {mu:.3f} atomic units = {mu * to_cm2:.3f} cm^2/(V s)")
print(f"mobility without in-scattering = {mu_no_return:.3f} atomic units")
print(f"ratio without/with in-scattering = {mu_no_return / mu:.5f}")
print(f"random-flight mobility = {mu_flights:.1f} atomic units")
print(f"its standard error = {standard_error:.1f} atomic units")
print(f"kT times mean relaxation time = {kT * mu * mass:.3f} (dimensionless)")
print("Relative mobility deficit with zero closure (dimensionless):")
for M in (0, 1, 2, 4, 6, 8, 10):
    print(f"M={M}: {1 - mu_by_top[M] / mu:.4e}")
print("Top rung for relative mobility error below 1e-6:")
for zz in (0.5, 1.5, 5.0):
    series = mobility(zz, 120)[0]
    needed = int(np.argmax(1 - series / series[-1] < 1e-6))
    print(f"z={zz:.1f}: M={needed} (dimensionless)")
print("finished without a failed check")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 142, in <module>
    assert -noise <= error <= bound + noise
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed comparison used a reference solution from a pivoted banded solver that eliminated from the bottom rung. An error estimate shows that, for small phonon occupation and an offset near zero, its row exchanges amplify rounding in the rung-0 value several thousandfold, enough to exceed the 1e-12 noise allowance, while the analytic bound itself stands on re-derivation. The reference is now eliminated from the top, where no exchanges are needed, and since this ordering is shared with the continued fraction, each reference is also checked by substitution into the original equations. No test is removed and no tolerance is widened; the rung-count calculation at the three temperatures also gets more quadrature nodes and a convergence test.

The change:

```diff
@@ -37,10 +37,18 @@
 
 def direct_solve(eps, occ, top, source=None):
+    """Banded solution, ordered from the top rung to avoid row exchanges."""
     x, d, p = coefficients(eps, occ, top)
+    rhs = x if source is None else source
     bands = np.zeros((3, top + 1))
     bands[0, 1:] = -occ * p[:-1]
     bands[1] = d
     bands[2, :-1] = -(occ + 1) * p[:-1]
-    return solve_banded((1, 1), bands, x if source is None else source)
+    y = solve_banded((1, 1), bands[::-1, ::-1].copy(), rhs[::-1].copy())[::-1]
+    residual = d * y - rhs
+    residual[:-1] -= occ * p[:-1] * y[1:]
+    residual[1:] -= (occ + 1) * p[:-1] * y[:-1]
+    # An inverse-positive matrix turns this into a bound on the solution error.
+    assert np.max(np.abs(residual) / x) < 5e-14
+    return y
 
 
@@ -87,5 +95,5 @@
     """Mobility for every top rung 0..top, and without in-scattering."""
     occ = 1 / np.expm1(zz)
-    freq_over_temperature_weight = np.exp(-zz * np.arange(top + 1))
+    thermal_weight = np.exp(-zz * np.arange(top + 1))
     points, weights = np.polynomial.legendre.leggauss(nodes)
     total, no_return = np.zeros(top + 1), 0.0
@@ -96,6 +104,6 @@
         x, d, _ = coefficients(eps, occ, top)
         factor = weight * root * np.exp(-zz * eps)
-        total += factor * np.cumsum(freq_over_temperature_weight * h**2 / t)
-        no_return += factor * np.sum(freq_over_temperature_weight * x**2 / d)
+        total += factor * np.cumsum(thermal_weight * h**2 / t)
+        no_return += factor * np.sum(thermal_weight * x**2 / d)
     scale = 4 * zz**2.5 / (3 * np.sqrt(np.pi) * alpha * mass * omega)
     return scale * total, scale * no_return
@@ -277,5 +285,6 @@
 print("Top rung for relative mobility error below 1e-6:")
 for zz in (0.5, 1.5, 5.0):
-    series = mobility(zz, 120)[0]
+    series = mobility(zz, 120, 80)[0]
+    assert abs(mobility(zz, 120, 60)[0][-1] / series[-1] - 1) < 1e-7
     needed = int(np.argmax(1 - series / series[-1] < 1e-6))
     print(f"z={zz:.1f}: M={needed} (dimensionless)")
```

The mended program passes:

```
mass = 0.100 electron masses
phonon energy = 0.00150 hartree
thermal energy kT = 0.00100 hartree
temperature = 315.8 K
inverse permittivity difference c = 0.020 (dimensionless)
Froehlich alpha = 0.11547 (dimensionless)
z = 1.500, N = 0.287217, g = 2N+1 = 1.574434 (dimensionless)
exp(-z) = 0.223130 (dimensionless)
ladder offset eps = 0.50 (dimensionless)
rung 0: x=0.5 L=1.316958 P=0.520692 d=0.378253 y=1.891135 (dimensionless)
rung 1: x=1.5 L=2.063437 P=1.131109 d=2.287865 y=1.439817 (dimensionless)
rung 2: x=2.5 L=2.477889 P=1.513038 d=3.367783 y=1.620890 (dimensionless)
rung 3: x=3.5 L=2.768659 P=1.790546 d=3.984786 y=1.984622 (dimensionless)
corner Green function = 3.01794640 (dimensionless)
same, top rung 2 = 3.01590850 (dimensionless)
Rung-0 response and absolute errors (dimensionless):
M=1: y0=1.788212972 cut error=1.029e-01 bound=4.635e+00 closed error=3.995e-02
M=2: y0=1.873660911 cut error=1.747e-02 bound=1.779e+00 closed error=4.183e-03
M=4: y0=1.890633339 cut error=5.019e-04 bound=1.698e-01 closed error=5.391e-05
M=6: y0=1.891121111 cut error=1.416e-05 bound=1.288e-02 closed error=8.288e-07
M=8: y0=1.891134881 cut error=3.939e-07 bound=8.762e-04 closed error=1.434e-08
M=10: y0=1.891135264 cut error=1.087e-08 bound=5.593e-05 closed error=2.696e-10
Growth ratio of u times exp(-z) (dimensionless):
rung 10: recurrence=1.481665 root=1.515270
rung 100: recurrence=1.293604 root=1.295445
rung 100000: recurrence=1.128133 root=1.128134
upward recursion, relative error at rung 30 = 3.04e+05
mobility = 94971.694 atomic units = 4040.459 cm^2/(V s)
mobility without in-scattering = 55206.506 atomic units
ratio without/with in-scattering = 0.58129
random-flight mobility = 94864.1 atomic units
its standard error = 191.3 atomic units
kT times mean relaxation time = 9.497 (dimensionless)
Relative mobility deficit with zero closure (dimensionless):
M=0: 6.5376e-01
M=1: 2.8313e-01
M=2: 1.0851e-01
M=4: 1.3325e-02
M=6: 1.3320e-03
M=8: 1.1500e-04
M=10: 8.9752e-06
Top rung for relative mobility error below 1e-6:
z=0.5: M=39 (dimensionless)
z=1.5: M=12 (dimensionless)
z=5.0: M=3 (dimensionless)
finished without a failed check
```
